\section*{Source-drain asymmetry from a tilted implant and its removal by dose splitting}

\section{A shadow on one side of the gate}

A transistor is drawn with its source and drain as mirror images about the gate. The gate then serves as the mask for the implant that forms the source and drain extensions. The ion beam is usually tilted a few degrees from the wafer normal, so that fewer ions run down open crystal channels. If all the dose arrives from the source side, the gate casts a shadow on the drain side. On the source side the ions reach the silicon right up to the gate edge and drift a little way beneath it. The drawing is symmetric, but the doping is not.

Let $x$ run from source to drain, with a gate of length $L$ and height $h$ centred at $x=0$ and long in the $y$ direction. Its side walls are taken as vertical. The beam has tilt $\theta$ from the wafer normal and azimuth $\phi$ from the $x$ axis. Its unit vector has the $x$ component
\begin{equation}
u=\sin\theta\cos\phi .
\end{equation}
Take $\cos\phi\ge 0$, so that the ions move toward the drain. A ray that just clears the upper drain-side corner of the gate falls by $h$ before it reaches the silicon. Its path projected on the $xz$ plane advances by $\tan\theta\cos\phi$ per unit of fall, so the shadow has length
\begin{equation}
s=h\tan\theta\cos\phi .
\end{equation}
For $h=250$ nm, $\theta=7^\circ$ and $\phi=0$ this is $30.7$ nm.

\section{The doping profile}

The gate is taken as opaque, and the dose $D$ is counted per unit wafer area. An ion entering the silicon at $x_0$ stops on average at $x_0+R_pu$, where $R_p$ is the mean range along the beam. Let $\Delta R_p$ be the standard deviation of the range along the beam and $\Delta R_\perp$ that in each direction perpendicular to it. With $\hat{\mathbf n}$ the beam direction, the covariance matrix of the stopping point is
\begin{equation}
\Delta R_p^2\,\hat{\mathbf n}\hat{\mathbf n}^{T}
+\Delta R_\perp^2\,(1-\hat{\mathbf n}\hat{\mathbf n}^{T}).
\end{equation}
Its $xx$ element follows from $\hat n_x=u$. Annealing with a constant diffusivity $\mathcal D$ for a time $t$ adds $2\mathcal Dt$, so that
\begin{equation}
\sigma^2=\Delta R_p^2u^2+\Delta R_\perp^2(1-u^2)+2\mathcal Dt .
\end{equation}

Let $N(x)$ be the phosphorus concentration integrated over depth. For Gaussian spreading it is the sum over all open entry points,
\begin{equation}
N(x)=D\left[\int_{-\infty}^{-L/2}+\int_{L/2+s}^{\infty}\right]
\frac{dx_0}{\sqrt{2\pi}\,\sigma}
\exp\left[-\frac{(x-x_0-R_pu)^2}{2\sigma^2}\right].
\end{equation}
Substitute $q=(x-x_0-R_pu)/\sigma$. The first integral covers $q$ from $(x+L/2-R_pu)/\sigma$ to infinity, and the second covers $q$ from minus infinity to $(x-L/2-s-R_pu)/\sigma$. With $\Phi$ the cumulative normal function and $1-\Phi(q)=\Phi(-q)$,
\begin{equation}
\frac{N(x)}{D}=\Phi\!\left(\frac{-L/2+R_pu-x}{\sigma}\right)
+\Phi\!\left(\frac{x-L/2-s-R_pu}{\sigma}\right).
\label{profile}
\end{equation}
The small Gaussian tail of the implanted ions above the silicon surface, $0.65\%$ of the dose in the example below, is counted as if it stayed in the silicon. The surface is taken to reflect the dopant during the anneal, so that none is lost. This matters more: in the example, spreading that ignored the surface would place $6\%$ of the dose above it.

When $L\gg\sigma$, each side reaches half the full dose where its own argument vanishes:
\begin{equation}
x_S=-\frac L2+R_pu,\qquad x_D=\frac L2+s+R_pu .
\end{equation}
Measured at this half-dose contour, the source extension reaches under the gate by $R_pu$, while the drain extension stops short of the gate by $s+R_pu$. The tails reach further: in the example below, with $10^{17}$ cm$^{-3}$ background acceptors, the junction at the surface lies about $65$ nm under the gate on the source side and $23$ nm under it on the drain side, for a surface that reflects the dopant; at a depth of $45$ nm the reach is $72$ and $29$ nm. The two overlaps differ by
\begin{equation}
R_pu-[-(s+R_pu)]=s+2R_pu .
\end{equation}
The shadow enters once. The drift enters twice, because it moves one extension toward the gate centre and the other away from it.

\section{Why the current notices}

Between the gate edge and the heavily doped contact region, current flows through the extension. Let this access region have length $\ell$ and let the transistor have width $W$. A slice $dx$ has sheet resistance $1/(e\mu N)$, where $e$ is the elementary charge and $\mu$ the extension mobility. For current flowing along $x$ the slices are in series:
\begin{equation}
R=\frac1W\int_{\rm access}\frac{dx}{e\mu N(x)} .
\label{access}
\end{equation}
The shaded side has fewer carriers near the gate and therefore a larger $R$.

For the channel, use the gradual-channel model with constant mobility over the full gate length $L$, ignoring the implanted donors that lie under the gate. Let $V$ be the gate voltage above threshold and $V_D$ the drain voltage, both measured from the outer source contact. At local channel potential $v$ the mobile charge per area is $C_{ox}(V-v)$, where $C_{ox}$ is the gate capacitance per area. Current continuity gives $I\,dx=W\mu_{ch}C_{ox}(V-v)\,dv$. The voltage drops in the access regions set the limits of $v$ at $IR_S$ and $V_D-IR_D$. With $\beta=\mu_{ch}C_{ox}W/L$, integration along the channel gives
\begin{equation}
I=\frac\beta2\left[(V-IR_S)^2-(V-V_D+IR_D)^2\right].
\label{triode}
\end{equation}

\subsection{Small drain voltage}

Factor the difference of squares in (\ref{triode}):
\begin{equation}
I=\beta\left[V_D-I(R_S+R_D)\right]
\left[V-\frac{V_D}{2}-\frac{I(R_S-R_D)}2\right].
\end{equation}
The first bracket is already of first order in $V_D$, so to that order the second may be replaced by $V$. Solving for the current,
\begin{equation}
I=\frac{V_D}{R_S+R_D+1/(\beta V)} .
\end{equation}
Exchanging $R_S$ and $R_D$ leaves this unchanged. A measurement of the linear resistance can therefore miss the asymmetry.

\subsection{Saturation}

When $V_D-IR_D\ge V$, the mobile charge vanishes at the drain end of the channel, and the upper limit of the integral becomes $v=V$. The second square in (\ref{triode}) is then zero:
\begin{equation}
I=\frac\beta2(V-IR_S)^2 .
\label{sat}
\end{equation}
The drain resistance has dropped out. The source resistance remains, because its voltage drop is subtracted from the gate drive. Expanding the square and collecting powers of $I$ gives
\begin{equation}
R_S^2I^2-2\left(VR_S+\frac1\beta\right)I+V^2=0 .
\end{equation}
The larger root has $IR_S>V$, which would reverse the sign of the channel charge. The smaller root is
\begin{equation}
I=\frac{1+\beta R_SV-\sqrt{1+2\beta R_SV}}{\beta R_S^2},
\end{equation}
and it tends to $\beta V^2/2$ as $R_S\to0$.

For a small change of source resistance, differentiate (\ref{sat}) and write $g_m=\beta(V-IR_S)$:
\begin{equation}
\frac{dI}{dR_S}=-g_m\left(I+R_S\frac{dI}{dR_S}\right)
\quad\Longrightarrow\quad
\frac{dI}{dR_S}=-\frac{g_mI}{1+g_mR_S}.
\label{slope}
\end{equation}
In this model, where the two ends differ only in access resistance, the saturation current is thus larger when the well-doped side is used as the source.

\section{How large the effect is}

Consider a phosphorus extension in a silicon n-channel transistor with $L=500$ nm, $h=250$ nm, $W=10\,000$ nm and $\ell=150$ nm. The implant has $\theta=7^\circ$, $\phi=0$ and $D=5\times10^{13}$ cm$^{-2}$. Its range parameters are $R_p=50$ nm, $\Delta R_p=20$ nm and $\Delta R_\perp=18$ nm, and the anneal has $\sqrt{2\mathcal Dt}=25$ nm. These give $R_pu=6.1$ nm and $\sigma=30.8$ nm.

The half-dose edges lie at $-243.9$ and $286.8$ nm, so the overlaps differ by $30.7+2(6.1)=42.9$ nm. At the two gate edges (\ref{profile}) gives
\begin{align}
\frac{N(-L/2)}D&=\Phi\!\left(\frac{6.1}{30.8}\right)=0.58,\\
\frac{N(L/2)}D&=\Phi\!\left(-\frac{30.7+6.1}{30.8}\right)=0.12 .
\end{align}
The shaded edge still holds $5.8\times10^{12}$ cm$^{-2}$ donors, more than the $2.2\times10^{12}$ cm$^{-2}$ electrons at the source end of the channel for a $10$ nm gate oxide and $V=1$ V, when access resistance is neglected. The extension is thinned but not cut off. The margin is smaller than the donor count suggests: with $10^{17}$ cm$^{-3}$ background acceptors and no field at the surface, compensation and junction depletion leave a little under $4\times10^{12}$ cm$^{-2}$ electrons at this edge at zero bias and $2.7\times10^{12}$ cm$^{-2}$ at $3.3$ V. These counts take every donor as ionised; partial ionisation at this doping lowers them by roughly a sixth. The gate field also acts here. In a one-dimensional estimate with the gate at $1.35$ to $1.7$ V directly above the edge, it adds electrons when the edge is the source and leaves fewer than $10^{12}$ cm$^{-2}$ when the edge is the drain at $3.3$ V.

With $\mu=130$ cm$^2$/Vs, the sheet resistance at full dose is $960$ ohm per square. A uniform access region would have $960\times150/10\,000=14.4$ ohm. The actual profiles give $15.6$ ohm on the open side and $27.3$ ohm on the shaded side.

For $V=1$ V, $V_D=3.3$ V and $\beta=2.76$ mA/V$^2$, the saturation current is $1.325$ mA with the open side as source. The access drop is then $0.021$ V, and (\ref{sat}) confirms the value: $(2.76/2)(1-0.021)^2\simeq1.32$ mA. With the shaded side as source the drop is $0.035$ V and the current is $1.286$ mA. Exchanging the terminals changes the current by $0.039$ mA, or $3.0\%$ of the smaller value. Equation (\ref{slope}), evaluated at the mean resistance, gives the same difference to two digits. At $V_D=1$ mV, with the same gate drive, the exchange changes the current by only $0.003\%$.

\section{Why two opposite azimuths restore the mirror}

Reflection $x\to-x$ leaves the gate in place and changes the beam azimuth from $\phi$ to $180^\circ-\phi$. The opposite azimuth, $\phi+180^\circ$, has the same $x$ component of direction as this reflected beam. The two differ in the sign of the component along $y$, which has no effect on the profile of a long, uniform gate. Hence
\begin{equation}
N_{\phi+180^\circ}(x)=N_\phi(-x).
\end{equation}
Now put a fraction $f$ of the dose in at $\phi$ and the rest at $\phi+180^\circ$. Split the single-azimuth profile into an even part $E$ and an odd part $A$, so that $N_\phi(x)=E(x)+A(x)$ and $N_\phi(-x)=E(x)-A(x)$. The total is
\begin{equation}
N=f(E+A)+(1-f)(E-A)=E+(2f-1)A .
\label{split}
\end{equation}
At $f=1/2$ the odd part vanishes. The argument used no property of the range distribution beyond its symmetry, and it holds equally for the concentration at each depth. An anneal that favours neither side keeps an even profile even, also when the diffusivity depends on concentration. The two access resistances are then equal, and exchanging the terminals changes nothing.

Splitting does not remove the shadow. It gives each side one half-dose step that reaches under the gate and one that stops short of it. In the example both gate edges receive $(0.58+0.12)/2=0.35$ of the full dose, and each access resistance is $18.6$ ohm. This is less than the mean of the two single-azimuth values, $(15.6+27.3)/2=21.5$ ohm. At equal distances from the two gate edges, the mean inverse dose of the single implant is
\begin{equation}
\frac12\left(\frac1{E+A}+\frac1{E-A}\right)=\frac{E}{E^2-A^2}\ge\frac1E ,
\end{equation}
where $1/E$ belongs to the equal split. Filling the thinnest stretch saves more resistance than is lost on the other side.

\section{What can spoil the cancellation}

\textbf{Unequal doses.} A 52:48 split leaves $2f-1=0.04$ of the odd part. The exchange then changes the current by $0.09\%$, which is less than $0.04\times3.0\%=0.12\%$. The reason is that the difference of inverse doses is $2A/(E^2-A^2)$ for a single implant but $2(2f-1)A/[E^2-(2f-1)^2A^2]$ for the split. The second denominator is larger, so the remainder falls faster than $2f-1$.

\textbf{Unequal tilts.} In a parallel beam, a turn about the wafer's own normal leaves the tilt unchanged. If instead the wafer normal is $0.5^\circ$ off the turning axis, in the plane of the beam, the two half doses arrive at $7.5^\circ$ and $6.5^\circ$. The exchange change is then $0.16\%$ for equal doses per wafer area and $0.15\%$ for equal beam doses. A scanned beam that fans out from a point has a similar effect away from the wafer centre, because the turn carries a transistor to the other side of the fan. For a fan diverging from $3$ m, a transistor $70$ mm off centre in the plane of the beam sees $8.3^\circ$ and $5.7^\circ$, and the exchange change is $0.4\%$ for equal doses per wafer area.

\textbf{A gate of finite width.} If the azimuth is off the source-drain axis, the ends of the gate also cast shadows. Two opposite beams are carried into each other by a half-turn about the wafer normal, but not in general by the mirror. A shadow map for a gate of about $500$ by $600$ nm, with $20^\circ$ tilt and azimuths of $30^\circ$ and $210^\circ$, shows no half-turn difference. Averaged over a square of side $1200$ nm centred on the gate, the mirror difference is about $0.01$ of the dose. The half-turn also exchanges source and drain, so a layout that has this symmetry remains electrically balanced.

\textbf{The target itself.} The crystal must present equivalent directions to both beams. The first half dose must also not change the stopping of the second, for instance by damage that closes crystal channels. Otherwise the two profiles are not mirror images, and (\ref{split}) no longer applies.

\section{Setting the model beside a real device}

The dimensions and voltages are rough typical values for a half-micrometre process; the dose is toward the high side for a lightly doped extension, and the gate drive is below the full supply. Real devices depart from the model in ways that matter for the $3.0\%$. The following corrections were made one at a time, with the other settings held fixed.

\begin{itemize}
\item Velocity saturation replaces (\ref{sat}) by $I=(\beta/2)v'^2/(1+v'/V_c)$, with $v'=V-IR_S$ and $V_c=2v_{sat}L/\mu_{ch}$. For $v_{sat}=8\times10^6$ cm/s and $\mu_{ch}=400$ cm$^2$/Vs, $V_c=2.0$ V. The slope $dI/dv'$ is lower, and the exchange change falls to $1.7\%$. This form belongs to the empirical drift velocity $\mu_{ch}\mathcal E/(1+\mu_{ch}\mathcal E/2v_{sat})$ in a field $\mathcal E$, cut off at $v_{sat}$. The smooth laws $\mu_{ch}\mathcal E/[1+(\mu_{ch}\mathcal E/v_{sat})^b]^{1/b}$ give $1.3\%$ for $b=1$ and $1.8\%$ for $b=2$.
\item Ions can pass through the corners of a gate that stops them as silicon does. This softens the shadow and gives $2.1\%$.
\item Mobility rises where the doping is low, while a background of $10^{17}$ cm$^{-3}$ acceptors removes some carriers. Together they give access resistances of $13.6$ and $19.1$ ohm and a change of $1.4\%$. These values leave out depletion at the junction with the substrate; including it at zero bias raises them to about $14$ ohm, $21$ ohm and $1.7\%$. Compensation alone would raise the resistances, so the reduction comes from the mobility.
\item The body effect leaves the percentage at $3.0\%$. With body factor $m$ the saturation law is $I=(\beta/2m)(V-mIR_S)^2$. Hence $mI$ obeys (\ref{sat}), and both currents are divided by the same $m$.
\end{itemize}

If the first three reductions acted independently, their factors $0.58$, $0.71$ and $0.48$ would leave about $0.6\%$. Applying the three together also gives $0.6\%$, or $0.7\%$ with junction depletion at zero bias. 
A further omission can be as large. The donors that spread under the gate outnumber the channel electrons over $59$ nm on the open side and $16$ nm on the shaded side. They shorten the effective channel. They also place about $43$ nm more of the extension tail in series on the open side, which offsets part of its lower access resistance. If these donors are kept in the gradual-channel equation, the currents rise by roughly $20$ to $30\%$, and the exchange change depends on the mobility given to the overlap. It is $0.5\%$ if the donors conduct in parallel at $130$ cm$^2$/Vs, a little over $2\%$ if they have the channel mobility, and $-0.8\%$ if all carriers, in the channel and in the access regions alike, have the bulk mobility of the local peak doping, capped at $400$ cm$^2$/Vs. Current spreading, fringing gate fields, channel-length modulation and channelling are also left out, and the contact regions are taken as symmetric. The model therefore shows how an asymmetry arises and that it is at most a few percent at the dose, gate drive, gate height and anneal used here. The geometry matters strongly. With constant $\mu$ and without the donors under the gate, (\ref{sat}) gives $6.5\%$ for $h=350$ nm, $14.5\%$ for $h=450$ nm and $8.5\%$ for $\sqrt{2\mathcal Dt}=5$ nm, or $3.7\%$, $8.4\%$ and $4.9\%$ with velocity saturation; in the last two cases the shaded edge holds fewer donors than the channel holds electrons, so the values are only indicative. An opaque gate that narrows upward, with $L$ measured at its foot and walls $2^\circ$ or $4^\circ$ from the vertical, gives $1.7\%$ or $1.0\%$ in place of $3.0\%$. The dose and the gate drive chosen also keep the effect small: without the donors under the gate, (\ref{sat}) gives $7\%$ at $V=2.6$ V and $7\%$ at $D=2\times10^{13}$ cm$^{-2}$, or $2.5\%$ and $4\%$ with velocity saturation in the channel. These cases strain the model. At $V=2.6$ V the current of (\ref{sat}) must cross the shaded edge at $8$ to $9\times10^6$ cm/s, depending on its direction, and with the lower dose as well at $1.7$ to $2.0\times10^7$ cm/s, above the saturation velocity, so the ohmic resistance (\ref{access}) no longer holds. At the lower dose the mobility at the peak doping is nearer $180$ than $130$ cm$^2$/Vs. With no field at the surface, compensation and depletion then leave only $0.6\times10^{12}$ cm$^{-2}$ electrons at the shaded edge at zero bias and none at $3.3$ V; with these effects taken at zero bias the $7\%$ becomes $5\%$. The model fixes neither the size of the asymmetry nor, with this much overlap, its sign. The symmetry argument for two opposite azimuths does not depend on these choices.

\section{What to do about it}

For long gates of one orientation, implant half the dose, turn the wafer by $180^\circ$ about its normal, and implant the other half at the same tilt. With a parallel beam, a gate with mirror-image walls and the conditions above, this balances source and drain. If a single azimuth must be used, a beam parallel to the gate, $\phi=90^\circ$, has $u=s=0$ and is already symmetric.

With a single azimuth along $x$, two transistors laid out as mirror images have their sources on opposite sides of the shadow. Their saturation currents differ by the full exchange change, $3.0\%$ in the model that ignores the donors under the gate. Placing both sources on the same side removes this mismatch, although each transistor stays asymmetric.

On a chip with gates in two perpendicular orientations, the choice of azimuths matters. If the two beams of the two-step implant run along $x$, a gate turned by $90^\circ$ is symmetric but sees both beams parallel to its long edges. Its access resistance is $16.1$ ohm instead of $18.6$ ohm, which alone makes its saturation current $0.6\%$ higher. Its overlap under the gate differs as well, and with those donors kept in the channel equation the difference is $1.6$ to $2.3\%$ over the three mobility choices above. Four equal steps at $0^\circ$, $90^\circ$, $180^\circ$ and $270^\circ$ give each long gate a quarter of the dose from either side and half parallel to its long edges. Two equal steps at $45^\circ$ and $225^\circ$ also serve for long gates, because the beam components across the gate are then equal and opposite, with the same size for both orientations. In either scheme both orientations receive the same profile, provided that the crystal and the anneal treat them alike. On a (100) wafer with gates along $\langle110\rangle$, beams at multiples of $90^\circ$ lie in a $\{110\}$ plane and beams at $45^\circ$ and $225^\circ$ in a $\{100\}$ plane. Planar channelling, which the model leaves out, can then change the profiles.

\section*{Computed values}
\begin{verbatim}
Gate length, height, width: 500, 250, 10000 nm
Access length, oxide thickness: 150, 10 nm
Tilt: 7.0 deg; dose: 5.0e+13 cm^-2
Range, straggle, lateral straggle: 50, 20, 18 nm
Anneal spread sqrt(2Dt): 25 nm
Extension, channel mobility: 130, 400 cm2/Vs
Overdrive, drain voltage: 1.0, 3.3 V
Temperature: 300 K; acceptors: 1.0e+17 cm^-3
Shadow length: 30.70 nm
Lateral drift of ions: 6.09 nm
Total lateral sigma: 30.82 nm
Half-dose edges, formula: -243.91, 286.79 nm
Half-dose edges, ray traced: -243.91, 286.84 nm
Overlap difference: 42.88 nm
Largest profile error, traced - formula: 6.9e-04 of dose
Dose fraction at gate edge, open side: 0.578
Dose fraction at gate edge, shaded side: 0.116
Dose fraction at gate edge, equal split: 0.347
Shaded-edge dose: 5.82e+12 cm^-2
Channel electrons at source: 2.16e+12 cm^-2
Full-dose sheet resistance: 960 ohm/square
Access resistance, open side: 15.64 ohm
Access resistance, shaded side: 27.28 ohm
Access resistance, each side, equal split: 18.60 ohm
Access resistance, gate turned 90 deg: 16.14 ohm
Beta: 2.763 mA/V^2
Saturation current, open side as source: 1.3246 mA
Saturation current, shaded side as source: 1.2860 mA
Saturation current, equal split: 1.3145 mA
Current difference: 38.61 uA; first order: 38.59 uA
Exchange change, single implant: 3.002 %
Exchange change, smooth charge: 3.002 %
Exchange change at 1 mV drain: 0.00257 %
Exchange change, equal split: 0.000 %
Exchange change, 52:48 split: 0.088 %
Exchange change, split with tilts 7.5 and 6.5 deg: 0.155 %
Turned gate against split gate, current: 0.638 %
Largest mirror difference, single: 0.509 of dose
Largest mirror difference, split: 3.3e-16 of dose
Finite gate, 20 deg tilt, 30/210 deg azimuths: mean half-turn error 0.0e+00, mirror error 8.9e-03 of dose
Velocity-saturation voltage: 2.00 V
Exchange change with velocity saturation: 1.728 %
Body factor: 1.289; exchange change with it: 3.002 %
Exchange change with ions passing gate corners: 2.119 %
Access resistances with varying mobility and compensation: 13.58, 19.13 ohm
Exchange change with these resistances: 1.447 %
Gaussian tail above the surface: 0.65 % of dose
\end{verbatim}
